# Ridley's Third-Body Exclusion for Ionised Impurities and Its Weak-Screening Limit, part 2

In a compensated n-type semiconductor, scattering by charged impurities is calculated to grow without bound as the screening electrons become few. Ridley's third-body exclusion limits it by a postulate: each path length $a$ gives at most one collision, with the impurity of smallest impact parameter $b$. The slab simulation tests this with random impurities in slabs of thickness $a$.

Units are Gaussian. Singly charged impurities have density $N$ and mean nearest-neighbour distance $a$. Non-degenerate electrons have density $n$, charge $-e$, effective mass $m$, energy $E$, speed $v$ and wave number $k$. The dielectric constant is $\kappa$, and an impurity's potential has magnitude $e\,e^{-q_0r}/(\kappa r)$, with $q_0^2=4\pi ne^2/(\kappa k_BT)$. For scattering angle $\theta$, $x=\sin^2(\theta/2)$; also $\varepsilon=(q_0/2k)^2$ and $R=e^2/(\kappa mv^2)$.

Independent centres have total cross-section (Born approximation)

$$\sigma=\pi R^2\int_0^1\frac{dx}{(x+\varepsilon)^2}
=\pi R^2\left[\frac1\varepsilon-\frac1{1+\varepsilon}\right]
=\frac{\pi R^2}{\varepsilon(1+\varepsilon)}, \tag{9}$$

and rate $W=Nv\sigma$. With $\mu=Na\sigma=aW/v$, exclusion gives

$$W_R=\frac{v}{a}\left[1-e^{-\mu}\right]=\frac{v}{a}\left[1-\exp\left(-\frac{aW}{v}\right)\right]. \tag{2}$$

An encounter at $b$ survives with probability

$$P(b)=\exp(-\pi Nab^2). \tag{3}$$

With $s=\pi b^2$ and $\sigma=\pi b_{\max}^2$,

$$\sigma_R=\int_0^{b_{\max}}2\pi b\,e^{-\pi Nab^2}db
=\int_0^\sigma e^{-Nas}ds
=\frac{1-e^{-Na\sigma}}{Na}. \tag{4}$$

Larger $b$ is assigned smaller $\theta$; without screening, the Coulomb orbit gives $b=R\cot(\theta/2)$.

The momentum-relaxation rate is $1/\tau=Nv\sigma_m$. Without exclusion (Brooks-Herring),

$$\sigma_{m,\rm BH}=2\pi R^2\left[\ln(x+\varepsilon)+\frac{\varepsilon}{x+\varepsilon}\right]_0^1
=2\pi R^2\left[\ln\left(1+\frac1\varepsilon\right)-\frac1{1+\varepsilon}\right]. \tag{12}$$

With exclusion,

$$c=\pi NaR^2,\qquad A=\frac{c}{1+\varepsilon},\qquad B=\frac c\varepsilon, \tag{13}$$

$$\sigma_m=2\pi R^2e^A\left\{E_1(A)-E_1(B)
-\frac\varepsilon c\left(e^{-A}-e^{-B}\right)\right\}, \tag{14}$$

where $E_1(z)=\int_z^\infty e^{-t}dt/t$.

The example, roughly GaAs, has $m=0.067\,m_e$, $\kappa=12.9$, $T=77$ K, $N=10^{16}$ and $n=2\times10^{15}\ \mathrm{cm^{-3}}$, so $a=25.7$ nm. At $E=3k_BT$, $v=3.23\times10^7$ cm/s, $R=2.804$ nm, $\varepsilon=3.020\times10^{-3}$, $c=6.35\times10^{-3}$ and $aW/v=2.10$. Its momentum-relaxation rate is $6.48\times10^{11}\ \mathrm{s^{-1}}$ with exclusion and $7.68\times10^{11}\ \mathrm{s^{-1}}$ without.

### Why the total-rate formula cannot be reused

One might insert the Brooks-Herring momentum rate into equation (2) in place of $W$. In the example this gives $7.45\times10^{11}\ \mathrm{s^{-1}}$, which is 15% above the result of equation (14). The error becomes larger as screening weakens. At $n=10^{10}\ \mathrm{cm^{-3}}$ the substitution gives $2.44\times10^{12}\ \mathrm{s^{-1}}$, about 3.4 times the consistent rate. Its formal limit is $v/a=1.26\times10^{13}\ \mathrm{s^{-1}}$, about 17 times the consistent limit found below, but the logarithm grows so slowly that no physical electron density comes near it.

The reason is visible in equation (4). The integral over $s$ depends on the total area alone, so the total rate is the same whatever order is used to assign angles to areas. Momentum loss has a different weight at each angle and does depend on the order. Assigning the largest angles to the most distant encounters leaves $W_R$ unchanged but lowers the momentum rate to $1.25\times10^{11}\ \mathrm{s^{-1}}$. Such an assignment contradicts the Coulomb orbit; it serves to show that the exclusion rule and the link between distance and angle are separate assumptions.

### The weak-screening limit

Let $\varepsilon\to0$ with $c$ fixed. Then $A\to c$ and $B\to\infty$, and the terms containing $E_1(B)$ and $\varepsilon/c$ vanish:

$$\sigma_m\to2\pi R^2G(c),\qquad G(c)=e^cE_1(c). \tag{15}$$

The result is finite although screening has been removed. To see how it is approached, keep the first power of $\varepsilon$. Since $E_1'(c)=-e^{-c}/c$, we have $G'(c)=G-1/c$. Also $A\simeq c-c\varepsilon$, so

$$e^AE_1(A)\simeq G-c\varepsilon\left(G-\frac1c\right)=G-\varepsilon cG+\varepsilon.$$

For $\varepsilon\ll c$ the terms in $E_1(B)$ and $e^{-B}$ are exponentially small. What remains of the last term in equation (14) is $-\varepsilon/c$. Together,

$$\frac{\sigma_m}{2\pi R^2}\simeq G(c)-\varepsilon\left[\frac1c-1+cG(c)\right]. \tag{16}$$

For $c\ll1$ the correction is essentially $\varepsilon/c$. Equations (9) and (13) give $aW/v=c/[\varepsilon(1+\varepsilon)]$, so the correction is close to $v/(aW)$. The same number that controls the total rate therefore controls the approach of the momentum rate to its limit. Weak screening in this model means that the independent targets overlap, $aW/v\gg1$; a small $\varepsilon$ is not sufficient. The example has $\varepsilon=0.003$ but $aW/v=2.1$, and lies in the crossover.

At $3k_BT$ the example has $G=4.517$, and the limiting momentum rate is $7.21\times10^{11}\ \mathrm{s^{-1}}$. This is larger than the excluded rate at the actual electron density because screening, too, weakens the collisions.

### Fast electrons: a logarithm with a cutoff

Consider $c\ll1$ within the weak-screening limit of equation (15), which requires $aW/v\gg1$. At fixed $n$ and small $\varepsilon$, $aW/v$ falls as $1/E$, so sufficiently fast electrons leave this limit and return to Brooks-Herring. Within it, integration by parts gives

$$E_1(c)=-e^{-c}\ln c+\int_c^\infty e^{-t}\ln t\,dt.$$

As $c\to0$ the remaining integral tends to $\Gamma'(1)=-\gamma$, where $\gamma$ is Euler's constant. Hence

$$\sigma_m\simeq2\pi R^2\left[\ln\frac1c-\gamma\right]
=2\pi R^2\ln\frac{b_{\rm eq}^2}{R^2},\qquad
b_{\rm eq}^2=\frac{e^{-\gamma}}{\pi Na}. \tag{17}$$

Compare this with an unscreened Coulomb centre cut off sharply at $b_c$. The orbit relation gives $1-\cos\theta=2/(1+b^2/R^2)$, so

$$\sigma_{m,\rm CW}=\int_0^{b_c}\frac{4\pi b\,db}{1+b^2/R^2}
=2\pi R^2\ln\left(1+\frac{b_c^2}{R^2}\right). \tag{18}$$

This is the Conwell-Weisskopf form when $b_c=\tfrac12N^{-1/3}$. For $b_c\gg R$ it has the same logarithm as equation (17). Exclusion has replaced the sharp edge by a gradual one, with an equivalent cutoff of 26.4 nm in the example against 23.2 nm for half of $N^{-1/3}$. The approximation in equation (17) gives 4.48 for the logarithm, close to the full value 4.52.

The exclusion rule thus connects two familiar results. When the targets are sparse, screening sets the range and Brooks-Herring holds. When they overlap and $c\ll1$, the impurity spacing sets the range and the Conwell-Weisskopf logarithm appears.

### Slow electrons: one reversal per spacing

In the opposite case $c\gg1$, repeated integration by parts gives $G(c)=1/c-1/c^2+\dots$. Because $2\pi NR^2=2c/a$,

$$\frac1\tau=\frac{2v}{a}\,cG(c)\simeq\frac{2v}{a}\left(1-\frac1c\right). \tag{19}$$

The closest impurity now usually lies well within $R$ and turns the electron back. A reversal changes the forward momentum from $p$ to $-p$, a loss of $2p$, which explains the factor two. Direct quadrature at $c=100$ gave 1.98 for the rate in units of $v/a$. This is a limit of the formula, not a reliable picture of real slow electrons: $c\gg1$ requires $R\gg a$, and the potentials of neighbouring impurities then exceed the kinetic energy, so collisions are not separate.

Since $c\propto E^{-2}$, the example reaches $c=1$ at about $0.24\,k_BT$. Such slow electrons carry little weight in the mobility.

### From rate to mobility

In a weak field $F$ along $x$, an electron feels the force $-eF$. In the relaxation-time approximation the steady change of the distribution is

$$\delta f=eF\tau v_x\frac{\partial f_0}{\partial E}
=-\frac{eF\tau v_x}{k_BT}f_0,$$

where the last form uses the Maxwell-Boltzmann distribution. The mean velocity is $-eF\langle\tau v_x^2\rangle/k_BT$. Isotropy gives $\langle\tau v_x^2\rangle=\langle\tau v^2\rangle/3$, so the mobility is

$$\mu_{\rm e}=\frac{e\langle v^2\tau\rangle}{3k_BT}
=\frac em\,\frac4{3\sqrt\pi}\int_0^\infty y^{3/2}e^{-y}\tau(yk_BT)\,dy. \tag{20}$$

Here $y=E/k_BT$, $v^2=2yk_BT/m$, and the normalised energy distribution is $(2/\sqrt\pi)y^{1/2}e^{-y}$.

For the example equation (20) gives about $3.50\times10^4\ \mathrm{cm^2/(V\,s)}$, or $3.50\ \mathrm{m^2/(V\,s)}$, with exclusion, and $2.91\times10^4\ \mathrm{cm^2/(V\,s)}$ without it. The table varies $n$ while holding $N$, $T$ and the material parameters fixed. Its mobilities are in $10^3\ \mathrm{cm^2/(V\,s)}$, and $aW/v$ is taken at $3k_BT$.

| $n$ (cm⁻³) | $aW/v$ | Brooks-Herring | Exclusion |
|---:|---:|---:|---:|
| $10^{16}$ | 0.41 | 43.4 | 46.4 |
| $2\times10^{15}$ | 2.1 | 29.1 | 35.0 |
| $10^{14}$ | 42 | 18.0 | 31.5 |
| $10^{12}$ | $4.2\times10^3$ | 11.4 | 31.3 |
| $10^{10}$ | $4.2\times10^5$ | 8.3 | 31.3 |

The Brooks-Herring mobility continues to fall because of the logarithm in equation (12). The exclusion mobility settles at $3.13\times10^4\ \mathrm{cm^2/(V\,s)}$. The sharp Conwell-Weisskopf cutoff gives $3.37\times10^4$ in the same units, somewhat more because its cutoff distance is shorter.

### What has made the limit finite?

Suppose the momentum losses from all impurities in a slab are added, instead of keeping the closest. A ring at distance $b$ contains on average $Na\,2\pi b\,db$ impurities, so the mean loss is

$$Na\int_0^{b_{\max}}2\pi b\,(1-\cos\theta)\,db=Na\,\sigma_{m,\rm BH}.$$

The Brooks-Herring rate returns. The slab simulation with all impurities counted gave $7.69\times10^{11}\ \mathrm{s^{-1}}$, against $7.68\times10^{11}$ from equation (12). The finite limit therefore comes from the exclusion postulate. Random placement by itself does not produce it.

The geometry also strains the postulate. The distance at which $P(b)$ has fallen to $1/e$ is $(\pi Na)^{-1/2}\simeq35$ nm in the example, longer than $a=25.7$ nm. An encounter at such a distance extends over more than one slab, so successive slabs are not cleanly separate collisions. The exclusion length is best read as a physical estimate of where separate collisions cease to make sense.

A second difficulty appears when $q_0\to0$. Independent impurities create a random potential. A small volume $dV$ contributes a variance $N\,dV$ times the squared potential of one impurity, whatever its sign. Adding these variances gives

$$\langle(\delta V)^2\rangle=N\int_0^\infty\left(\frac{e^2}{\kappa r}\right)^2e^{-2q_0r}4\pi r^2dr
=\frac{2\pi N}{q_0}\left(\frac{e^2}{\kappa}\right)^2. \tag{21}$$

At fixed $N$ and $T$, the rms potential grows as $n^{-1/4}$. It is 6.2 meV in the example, already $0.93\,k_BT$, though about 65% of that variance comes from impurities closer than $a$. It is 13 meV at $n=10^{14}\ \mathrm{cm^{-3}}$. At $10^{10}\ \mathrm{cm^{-3}}$ the formula gives 130 meV. Linear Debye screening and freely moving electrons of one kinetic energy are then no longer justified. The lower rows of the table show the mathematical limit of the scattering formula; they do not predict the mobility of a real crystal.

### The example beside real GaAs

The band and dielectric values are rough typical ones for GaAs. The chosen densities correspond to $6\times10^{15}$ ionised donors and $4\times10^{15}$ acceptors per cm³, heavier compensation than is wanted in a high-mobility layer. Real GaAs breaks the assumption that impurities are the only scatterers. Adding estimated polar-optical, acoustic and piezoelectric phonon rates lowers the example mobility from $3.5\times10^4$ to $2.6\times10^4\ \mathrm{cm^2/(V\,s)}$, a reduction of 27%. The polar-optical part counts every phonon collision as complete momentum loss, so this is an estimate. Solving the Boltzmann equation with polar in-scattering kept gives 26%. With that solution, a deformation potential of 7 eV and $K^2=0.0027$ gives 24%, and 12 eV with $K^2=0.0037$ gives 30%.

The Born approximation is also imperfect. At $3k_BT$ a partial-wave calculation for one screened centre gives a momentum cross-section 2% below Born for attraction and 17% below for repulsion. For slower electrons the approximation is worse: at $k_BT$ the cross-sections are 8.2% and 37.5% below Born, respectively. Choosing $a=N^{-1/3}$ raises the mobility by 11%. Neutral donors, treated as hydrogen-like atoms in the Born approximation, would add about 4% to the excluded momentum rate at $3k_BT$. This is a low estimate: exchange with the bound electron raises it to about 5.5%, and excitation of the donor to its $n=2$ levels adds roughly a further 2.6%. They also affect the screening, because electrons can redistribute among the donors. If that redistribution stays in equilibrium, the effective screening density rises from $2\times10^{15}$ to $2.8\times10^{15}\ \mathrm{cm^{-3}}$, $aW/v$ at $3k_BT$ falls from 2.1 to 1.5, and the rise in mobility due to exclusion falls from 20% to 16%. The ratio of $n$ to the effective density of states is 0.035, and that of $3k_BT$ to the band gap is 0.013, so degeneracy and nonparabolicity are smaller concerns here. A sphere of radius one Debye length, however, holds only about one electron in the example, and fewer at higher $n$, so linear Debye screening is itself marginal at these densities. The numerical output below gives the remaining digits.

The 20% rise in mobility due to exclusion is thus comparable with several effects left out of the model. Agreement with one measured mobility could not by itself establish the exclusion rule. Varying the compensation at fixed ionised-impurity density would add only limited evidence. For the example's $N$ and $T$, the random potential stays below $k_BT$ only for $n$ above about $1.5\times10^{15}\ \mathrm{cm^{-3}}$. Between that density and $10^{16}\ \mathrm{cm^{-3}}$ the calculated rise due to exclusion falls from 24% to 7%, so the neglected effects would have to be known to a few per cent.

## Computed results

```
Inputs (rough GaAs): m*/m_e 0.067, kappa 12.9, T 77 K
Ionised impurities N 1.0e+16, electrons n 2.0e+15 cm^-3
Phonon inputs: kappa_inf 10.9, LO energy 36 meV, K^2 0.0037
Deformation potential 8.0 eV, elastic constant 1.4e+11 Pa, gap 1.5 eV
kT 6.635 meV; energy E = 3kT 19.91 meV
Mean nearest-neighbour distance a 25.71 nm; simulated 25.75 nm
N^(-1/3) 46.42 nm; (2 pi N)^(-1/3) 25.15 nm
Debye length 48.63 nm; effective Bohr radius 10.19 nm
At 3kT: k 0.1871 nm^-1, v 3.233e+07 cm/s, R 2.804 nm
At 3kT: eps 3.020e-03, c 6.350e-03, k*R 0.525, k*a 4.81
Total cross-section 8154.4 nm^2; b_max 50.95 nm
Exponent aW/v 2.097; ceiling v/a 1.257e+13 s^-1
Total rate: W 2.636e+13, W_R 1.103e+13, slab simulation 1.103e+13 s^-1
Momentum rate, Brooks-Herring 7.679e+11 s^-1; all-centre simulation 7.691e+11
Momentum rate, exclusion 6.483e+11 s^-1; closest-centre simulation 6.496e+11
Momentum rate, total-rate formula misapplied 7.449e+11 s^-1
Momentum rate, reversed angular order 1.249e+11 s^-1
Weak-screening momentum rate at 3kT 7.213e+11 s^-1
exp(c)E1(c) 4.5170; ln(1/c)-gamma 4.4820
Equivalent cutoff b_eq 26.36 nm; half of N^(-1/3) 23.21 nm
Momentum rate over v/a at c = 100: 1.9804
Electron density where aW/v = 1 at 3kT: 4.18e+15 cm^-3
Sweep at N fixed; rates at 3kT in s^-1, mobilities in cm^2/(V s)
n(cm^-3)  aW/v      W         W_R       mob_BH  mob_excl  rms potential(meV)
1.0e+16  4.14e-01  5.21e+12  4.27e+12    43408   46353   4.13
2.0e+15  2.10e+00  2.64e+13  1.10e+13    29116   35043   6.17
1.0e+14  4.21e+01  5.29e+14  1.26e+13    18033   31513   13.05
1.0e+12  4.21e+03  5.29e+16  1.26e+13    11389   31335   41.26
1.0e+10  4.21e+05  5.29e+18  1.26e+13     8327   31333   130.49
Mobility, exclusion, weak-screening limit 31333 cm^2/(V s)
Mobility, Conwell-Weisskopf 33717 cm^2/(V s)
Mobility, example: exclusion 35043 cm^2/(V s) = 3.504 m^2/(V s)
Mobility, velocity sampling 34915 cm^2/(V s)
Mobility with a = N^(-1/3) 38807 cm^2/(V s)
Mobility with a = (2 pi N)^(-1/3) 34932 cm^2/(V s)
Neglected effects for the example:
Partial-wave/Born momentum cross-section: attractive 0.980, repulsive 0.830
Partial-wave/Born total cross-section: attractive 0.881, repulsive 0.816
Mobility with phonon rates added 25612 cm^2/(V s)
Random potential over kT 0.93
Degeneracy n/N_c 0.035; nonparabolicity E/gap 0.0133
Donor binding 5.48 meV; neutral donors 9.68e+14 cm^-3
Neutral-donor momentum rate (Born) over exclusion rate 0.036
```
